**Thresholding a near-singular Coulomb metric: lost signal against amplified error**

The program studies the direct-RPA energy when eigenvalues of the auxiliary Coulomb metric V below a threshold τ are discarded. With metric error at most d (spectral norm) and three-index-integral error at most t (Frobenius norm), it asserts two-sided energy-error bounds for τ ≥ 2d, using actual rounding to 12, 18, 24, 30 and 36 bits. It also asserts the exact decomposition of the noise in the fitted repulsion matrix K, the bracket on the noise-free loss, and the mean rise of Tr K caused by random errors in the three-index integrals. The energy formula is compared with frequency integration over Q, and its derivative with finite differences. The model is two electrons in a harmonic trap, restricted to s functions, with a 50-digit diagonalization of the metric behind the noise-free reference. The energies themselves are evaluated in double precision, so printed energy differences of order 10⁻¹⁴ Ha or smaller are at the rounding level and do not resolve a fitting error or a lost signal. In single precision the output shows a plateau of small rms error for τ between about 10⁻⁷ and 10⁻⁶, with lost signal dominating above it and the largest excursions negative far below it. The guaranteed choice τ = 2u·v_max, where u is the relative rounding error and v_max the largest metric eigenvalue, gives rms errors 3 to 15 times the best in the scan, and its rigorous bound is very loose.

## Verification by program

```python
"""
Threshold in the pseudo-inverse square root of a near-singular Coulomb metric.

Result under test: if the stored metric V and three-index integrals T have
errors |dV|_2 <= d and |dT|_F <= t, and eigenvalues above tau >= 2d are kept,
the direct-RPA energy error relative to the noise-free full fit lies between
-N and L+N, where
  L = (sqrt(tau+d) X + D)^2,   N = 2 C t + d C^2 + (t + d C)^2 / tau,
  C = X (1 + d/(tau-d)) + D/sqrt(tau-d),
X = norm of any trial fit coefficients, D = their Coulomb residual norm.
For relative rounding error u: d = u*vmax, t = u*|T|_F.

Model: two electrons in a harmonic trap (frequency 1 a.u.), s functions only,
noninteracting orbitals, L=0 excitations. K = B^T B approximates (ia|jb).
All quantities are in Hartree atomic units; auxiliary functions have (P|P)=1.
"""
import numpy as np
import mpmath as mp
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.special import erf
from scipy.constants import physical_constants

mp.mp.dps = 50
rng = np.random.default_rng(7)
trap = 1.0
ratio = 1.25
n_aux = 18

# ---------- orbitals of the trap ----------
alpha = 0.125 * 2.0 ** np.arange(7)
asum = alpha[:, None] + alpha[None, :]
overlap = (np.pi / asum) ** 1.5
kinetic = 3 * np.outer(alpha, alpha) / asum * overlap
potential = 0.5 * trap**2 * 1.5 / asum * overlap
levels, orb = eigh(kinetic + potential, overlap)
assert abs(levels[0] - 1.5 * trap) < 1e-9
gap = levels[1:] - levels[0]
n_pair = len(gap)
root_gap = np.sqrt(gap)


def coulomb(a, b):
    """Coulomb integral of exp(-a r^2) and exp(-b r^2)."""
    return 2 * np.pi**2.5 / (a * b * np.sqrt(a + b))


def radial_integrand(r, a, b):
    pot = (np.pi / a) ** 1.5 * erf(np.sqrt(a) * r)
    return 4 * np.pi * r * np.exp(-b * r * r) * pot


direct = quad(radial_integrand, 0, 12, args=(0.7, 1.9), epsabs=1e-12)[0]
assert abs(direct - coulomb(0.7, 1.9)) < 1e-8

# ---------- energy as a function of K, and its sensitivity ----------


def omega_squared(K):
    return np.diag(gap**2) + 4 * root_gap[:, None] * K * root_gap


def energy(K):
    w2 = np.linalg.eigvalsh(omega_squared(K))
    trace = np.trace(K, axis1=-2, axis2=-1)
    return 0.5 * (np.sqrt(w2).sum(-1) - gap.sum()) - trace


def sensitivity(K):
    """S = -dE/dK."""
    w2, vec = np.linalg.eigh(omega_squared(K))
    inv = (vec / np.sqrt(w2)) @ vec.T
    return np.eye(n_pair) - root_gap[:, None] * inv * root_gap


# four-index integrals without auxiliary functions
pair_exp = asum.ravel()
pair_coef = np.array([np.outer(orb[:, 0], orb[:, a]).ravel()
                      for a in range(1, n_pair + 1)])
K_four = pair_coef @ coulomb(pair_exp[:, None], pair_exp) @ pair_coef.T
E_four = energy(K_four)

# ---------- high-precision metric, integrals and eigenvectors ----------
aux = [mp.mpf("0.4") * mp.mpf(ratio) ** k for k in range(n_aux)]


def coulomb_mp(a, b):
    return 2 * mp.pi ** mp.mpf("2.5") / (a * b * mp.sqrt(a + b))


norm = [1 / mp.sqrt(coulomb_mp(a, a)) for a in aux]
V_mp = mp.matrix(n_aux, n_aux)
T_mp = mp.matrix(n_aux, n_pair)
for p in range(n_aux):
    for q in range(n_aux):
        V_mp[p, q] = norm[p] * norm[q] * coulomb_mp(aux[p], aux[q])
    ints = [norm[p] * coulomb_mp(aux[p], mp.mpf(float(e))) for e in pair_exp]
    for j in range(n_pair):
        T_mp[p, j] = mp.fsum(mp.mpf(float(c)) * g
                             for c, g in zip(pair_coef[j], ints))
val_mp, vec_mp = mp.eigsy(V_mp)
rot_mp = vec_mp.T * T_mp
order = sorted(range(n_aux), key=lambda k: -val_mp[k])
v = np.array([float(val_mp[k]) for k in order])
U = np.array([[float(vec_mp[p, k]) for k in order] for p in range(n_aux)])
rot_T = np.array([[float(rot_mp[k, j]) for j in range(n_pair)]
                  for k in order])
B = np.array([[float(rot_mp[k, j] / mp.sqrt(val_mp[k]))
               for j in range(n_pair)] for k in order])
V = np.array([[float(V_mp[p, q]) for q in range(n_aux)]
              for p in range(n_aux)])
T = np.array([[float(T_mp[p, j]) for j in range(n_pair)]
              for p in range(n_aux)])
K_full = B.T @ B
E_full = energy(K_full)
assert v[-1] > 0
assert E_full > E_four - 1e-10
# bounded signal: Cauchy-Schwarz against the true pair self-repulsion
assert np.all(np.abs(B) <= np.sqrt(np.diag(K_four)) * (1 + 1e-8))

# metric as a Toeplitz matrix, and the lower bound on its spectrum
h = mp.log(mp.mpf(ratio))
for m in (1, 5, 17):
    assert abs(V_mp[0, m] - mp.sech(m * h / 2) ** mp.mpf("0.5")) < 1e-40
symbol_sum = 1 + 2 * mp.fsum((-1) ** m * mp.sqrt(mp.sech(m * h / 2))
                             for m in range(1, 2201))


def transform(k):
    return mp.sqrt(2 / mp.pi) * abs(mp.gamma(mp.mpc(0.25, k))) ** 2


symbol_pi = 2 / h * mp.fsum(transform((2 * j + 1) * mp.pi / h)
                            for j in range(3))
assert abs(symbol_sum / symbol_pi - 1) < 1e-10
assert val_mp[order[-1]] >= symbol_pi

# frequency integral over Q against the closed energy expression
x, wx = np.polynomial.legendre.leggauss(100)
freq = 4 * (1 + x) / (1 - x)
wfreq = wx * 8 / (1 - x) ** 2
E_freq = 0.0
for w, weight in zip(freq, wfreq):
    Q = (B * (4 * gap / (w * w + gap**2))) @ B.T
    q = np.linalg.eigvalsh(Q)
    E_freq += weight * np.sum(np.log1p(q) - q) / (2 * np.pi)
assert abs(E_freq - E_full) < 1e-9

# derivative of the energy, and range of the sensitivity
D = rng.normal(size=(n_pair, n_pair))
D = (D + D.T) / 2
step = 1e-4
slope = (energy(K_full + step * D) - energy(K_full - step * D)) / (2 * step)
S_full = sensitivity(K_full)
assert abs(slope + np.sum(S_full * D)) < 1e-6
s_eig = np.linalg.eigvalsh(S_full)
assert s_eig[0] > -1e-10 and s_eig[-1] < 1


def noise_free_loss(tau):
    kept = B[v > tau]
    return energy(kept.T @ kept) - E_full


for tau in 10.0 ** np.arange(-9, 0):
    kept, lost = B[v > tau], B[v <= tau]
    K_kept, K_lost = kept.T @ kept, lost.T @ lost
    loss = noise_free_loss(tau)
    low = np.sum(sensitivity(K_kept) * K_lost)
    high = np.sum(S_full * K_lost)
    assert low - 1e-11 <= loss <= high + 1e-11

# ---------- mean effect of independent errors in T ----------
eta = 1e-3
keep = v > 1e-6
noise = eta * rng.normal(size=(20000, n_aux, n_pair))
half_inv = (U[:, keep] / np.sqrt(v[keep])).T
B_noisy = half_inv @ (T + noise)
K_noisy = np.swapaxes(B_noisy, 1, 2) @ B_noisy
K_kept = B[keep].T @ B[keep]
rise = np.trace(K_noisy, axis1=1, axis2=2).mean() - np.trace(K_kept)
rise_formula = n_pair * eta**2 * np.sum(1 / v[keep])
assert abs(rise / rise_formula - 1) < 0.03
assert energy(K_noisy).mean() < energy(K_kept)

# ---------- actual rounding of stored integrals ----------


def round_bits(a, bits):
    mant, expo = np.frexp(a)
    return np.ldexp(np.rint(mant * 2.0**bits), expo - bits)


assert np.array_equal(round_bits(T, 24), T.astype(np.float32).astype(float))
T_norm = np.linalg.norm(T)


def computed_K(val, rot, tau):
    kept = val > tau
    Bk = rot[kept] / np.sqrt(val[kept])[:, None]
    return Bk.T @ Bk


def error_bounds(tau, d, t):
    """Smallest upper bound L+N with its N, over trial fits of leading modes."""
    best = (np.inf, np.inf)
    row = np.sum(B**2, axis=1)
    for j in range(1, n_aux + 1):
        X = np.sqrt(np.sum(row[:j] / v[:j]))
        res = np.sqrt(np.sum(row[j:]))
        C = X * (1 + d / (tau - d)) + res / np.sqrt(tau - d)
        N = 2 * C * t + d * C**2 + (t + d * C) ** 2 / tau
        L = (np.sqrt(tau + d) * X + res) ** 2
        best = min(best, (L + N, N))
    return best


# exact decomposition of the noise inside the computed kept space
u24 = 2.0**-24
V24, T24 = round_bits(V, 24), round_bits(T, 24)
val24, vec24 = np.linalg.eigh(V24)
tau24 = 2 * u24 * v[0]
W = vec24[:, val24 > tau24]
ev = val24[val24 > tau24]
c = np.linalg.solve(W.T @ V @ W, W.T @ T)
dT, dV = W.T @ (T24 - T), W.T @ (V24 - V) @ W
r = dT - dV @ c
quadratic = r.T @ (r / ev[:, None])
change = c.T @ dT + dT.T @ c - c.T @ dV @ c + quadratic
K_comp = computed_K(val24, vec24.T @ T24, tau24)
K_space = (W.T @ T).T @ c
assert np.max(np.abs(K_comp - K_space - change)) < 1e-4 * np.max(
    np.abs(change))

taus = 10.0 ** np.arange(-12, -0.9, 0.5)
units = 2.0 ** rng.random((200, 2))
summary = []
for bits in (12, 18, 24, 30, 36):
    u = 2.0**-bits
    d, t = u * v[0], u * T_norm
    rule = 2 * d
    grid = np.append(taus, rule)
    err = np.empty((len(units), len(grid)))
    for s, (unit_V, unit_T) in enumerate(units):
        Vr = round_bits(V * unit_V, bits) / unit_V
        Tr = round_bits(T * unit_T, bits) / unit_T
        assert np.linalg.norm(Vr - V, 2) <= d
        assert np.linalg.norm(Tr - T) <= t
        val, vec = np.linalg.eigh(Vr)
        rot = vec.T @ Tr
        for g, tau in enumerate(grid):
            err[s, g] = energy(computed_K(val, rot, tau)) - E_full
    for g, tau in enumerate(grid):
        if tau >= rule:
            upper, lower = error_bounds(tau, d, t)
            assert err[:, g].max() <= upper + 1e-11
            # the lower bound must hold with the N of the same trial fit
            assert err[:, g].min() >= -lower - 1e-11
    rms = np.sqrt(np.mean(err**2, axis=0))
    best = int(np.argmin(rms[:-1]))
    summary.append((bits, rule, rms[-1], error_bounds(rule, d, t)[0],
                    taus[best], rms[best]))
    if bits == 24:
        err24, rms24 = err[:, :-1], rms[:-1]

worst24 = np.max(np.abs(err24), axis=0)
assert worst24[0] > 3 * worst24.min()
assert worst24[-1] > 10 * worst24.min()
assert -err24[:, 0].min() > err24[:, 0].max()
assert summary[0][2] > 100 * summary[-1][2]

# ordinary double precision throughout
val64, vec64 = np.linalg.eigh(V)
tau64 = n_aux * np.finfo(float).eps * v[0]
err64 = energy(computed_K(val64, vec64.T @ T, tau64)) - E_full
assert abs(err64) < 1e-7

# ---------- output ----------
hartree_eV = physical_constants["Hartree energy in eV"][0]
print(f"trap frequency {trap:.1f} a.u.; orbital exponents "
      f"{alpha[0]:.3f} to {alpha[-1]:.1f} a.u., ratio 2")
print(f"auxiliary: {n_aux} functions, exponents {float(aux[0]):.2f} to "
      f"{float(aux[-1]):.2f} a.u., ratio {ratio}")
print(f"pairs {n_pair}; excitation gaps {gap[0]:.4f} to {gap[-1]:.3f} Ha")
print(f"E four-index {E_four:.10f} Ha; E full fit {E_full:.10f} Ha "
      f"= {E_full * hartree_eV:.6f} eV")
print(f"auxiliary-basis error {E_full - E_four:.2e} Ha; "
      f"frequency-integral difference {E_freq - E_full:.1e} Ha")
print(f"v_max {v[0]:.4f}, v_min {v[-1]:.3e}, "
      f"lower bound {float(symbol_pi):.3e} (dimensionless)")
print(f"|T|_F {T_norm:.4f} a.u.; S eigenvalues "
      f"{s_eig[0]:.4f} to {s_eig[-1]:.4f}")
print(f"random T errors, eta {eta:.0e} a.u., {keep.sum()} modes: "
      f"rise of Tr K {rise:.4f}, formula {rise_formula:.4f} Ha")
print(f"24 bits: u {u24:.3e}, |dV|_2 {np.linalg.norm(V24 - V, 2):.2e}, "
      f"d {u24 * v[0]:.2e}, |dT|_F {np.linalg.norm(T24 - T):.2e} a.u.")
print(f"24 bits, tau=2d: |c|_F {np.linalg.norm(c):.3f} a.u., "
      f"Tr(r^T r/v) {np.trace(quadratic):.2e} Ha")
print("mode | v exact | v 24-bit | |u^T T| a.u. | Q(0) exact | Q(0) 24-bit")
rot24 = vec24.T @ T24
for k in range(15):
    j = n_aux - 1 - k
    q_exact = np.sum(4 * B[k] ** 2 / gap)
    if val24[j] > 0:
        q_text = f"{np.sum(4 * rot24[j]**2 / gap) / val24[j]:.2e}"
    else:
        q_text = "negative v"
    print(f"{k + 1:2d} {v[k]:.2e} {val24[j]: .2e} "
          f"{np.linalg.norm(rot_T[k]):.2e} {q_exact:.2e} {q_text}")
print("24 bits, 200 storage units; energies in Ha:")
print("tau | noise-free loss | lowest error | highest error | rms error")
for g in range(0, len(taus), 2):
    print(f"{taus[g]:.0e} {noise_free_loss(taus[g]):.2e} "
          f"{err24[:, g].min(): .2e} {err24[:, g].max(): .2e} "
          f"{rms24[g]:.2e}")
print("bits | tau=2u*vmax | rms Ha | bound Ha | best scanned tau | rms Ha")
for row in summary:
    print(f"{row[0]} {row[1]:.2e} {row[2]:.2e} {row[3]:.2e} "
          f"{row[4]:.1e} {row[5]:.2e}")
print(f"double precision: tau {tau64:.2e}, energy error {err64:.2e} Ha")
print("ALL CHECKS PASSED")
```

Running it gives:

```
trap frequency 1.0 a.u.; orbital exponents 0.125 to 8.0 a.u., ratio 2
auxiliary: 18 functions, exponents 0.40 to 17.76 a.u., ratio 1.25
pairs 6; excitation gaps 2.0129 to 35.358 Ha
E four-index -0.0083493247 Ha; E full fit -0.0083493247 Ha = -0.227197 eV
auxiliary-basis error -2.00e-15 Ha; frequency-integral difference -5.5e-15 Ha
v_max 15.8807, v_min 7.203e-16, lower bound 7.405e-19 (dimensionless)
|T|_F 1.1602 a.u.; S eigenvalues 0.0000 to 0.1008
random T errors, eta 1e-03 a.u., 9 modes: rise of Tr K 4.2426, formula 4.2679 Ha
24 bits: u 5.960e-08, |dV|_2 1.20e-07, d 9.47e-07, |dT|_F 3.23e-08 a.u.
24 bits, tau=2d: |c|_F 9.016 a.u., Tr(r^T r/v) 1.20e-08 Ha
mode | v exact | v 24-bit | |u^T T| a.u. | Q(0) exact | Q(0) 24-bit
 1 1.59e+01  1.59e+01 1.09e+00 1.23e-01 1.23e-01
 2 1.85e+00  1.85e+00 3.91e-01 7.64e-02 7.64e-02
 3 2.32e-01  2.32e-01 1.12e-01 6.35e-02 6.35e-02
 4 3.14e-02  3.14e-02 2.86e-02 1.37e-02 1.37e-02
 5 4.38e-03  4.38e-03 7.98e-03 6.18e-03 6.18e-03
 6 6.16e-04  6.16e-04 1.65e-03 2.54e-03 2.54e-03
 7 8.64e-05  8.63e-05 5.58e-04 9.60e-04 9.60e-04
 8 1.20e-05  1.19e-05 6.32e-05 1.89e-04 1.90e-04
 9 1.63e-06  1.62e-06 2.34e-05 9.63e-05 9.91e-05
10 2.15e-07  2.62e-07 8.98e-07 2.21e-06 2.18e-06
11 2.75e-08  7.64e-08 5.56e-07 3.81e-06 6.91e-09
12 3.34e-09  5.52e-08 3.29e-08 1.40e-07 4.34e-07
13 3.81e-10  2.54e-08 4.06e-09 1.38e-08 1.80e-08
14 4.02e-11  1.67e-08 7.27e-10 5.49e-09 1.43e-07
15 3.79e-12 -2.36e-08 5.20e-11 3.50e-10 negative v
24 bits, 200 storage units; energies in Ha:
tau | noise-free loss | lowest error | highest error | rms error
1e-12 1.07e-14 -1.04e-06  1.44e-07 1.15e-07
1e-11 1.00e-12 -1.04e-06  1.44e-07 1.15e-07
1e-10 1.94e-11 -1.04e-06  1.44e-07 1.14e-07
1e-09 6.83e-11 -7.02e-07  1.44e-07 8.58e-08
1e-08 8.88e-10 -2.56e-07  1.44e-07 5.80e-08
1e-07 1.75e-08 -1.44e-07  1.44e-07 4.88e-08
1e-06 2.22e-08 -1.29e-07  1.46e-07 4.90e-08
1e-05 6.85e-07  5.96e-07  7.38e-07 6.83e-07
1e-04 1.05e-05  1.05e-05  1.06e-05 1.05e-05
1e-03 5.30e-05  5.30e-05  5.30e-05 5.30e-05
1e-02 2.22e-04  2.22e-04  2.22e-04 2.22e-04
1e-01 4.12e-04  4.12e-04  4.12e-04 4.12e-04
bits | tau=2u*vmax | rms Ha | bound Ha | best scanned tau | rms Ha
12 7.75e-03 2.22e-04 1.95e-01 3.2e-04 3.11e-05
18 1.21e-04 1.06e-05 3.37e-02 3.2e-06 1.65e-06
24 1.89e-06 6.83e-07 3.11e-03 3.2e-07 4.88e-08
30 2.96e-08 1.75e-08 1.15e-04 1.0e-09 1.15e-09
36 4.62e-10 7.19e-11 2.48e-06 3.2e-11 2.58e-11
double precision: tau 6.35e-14, energy error -1.24e-14 Ha
ALL CHECKS PASSED
```
